Scaling at a stress-tuned metal-insulator transition: parameters from data

Uniaxial stress s acts on a model Si:P crystal of fixed donor density n. The critical density n_c(s) is assumed to fall smoothly through n at a stress s_c, with nonzero slope. To first order, n/n_c(s) − 1 is then proportional to

t = s/s_c − 1,

so that powers of |n/n_c − 1| become the same powers of |t|. The metal has t > 0, the insulator t < 0. Readings on both sides of s_c are to yield s_c, the exponents and the amplitudes.

1. The flow and the Wegner law

Let G(L) be the conductance of a cube of edge L in d > 2 dimensions, and g = ħG/e². One-parameter scaling is the premise that β = d ln g/d ln L depends on g alone. Let β vanish at g_c with slope dβ/d ln g = 1/ν > 0. A form with this slope, which tends to the ohmic value d − 2 at large g, is assumed for the model:

β(g) = (d − 2)[1 − (g_c/g)^p], p = 1/[ν(d − 2)].

With u = (g/g_c)^p the flow becomes linear:

du/d ln L = p u β = (u − 1)/ν.

Hence u − 1 grows as L^(1/ν). At a microscopic length L₀ the starting value of u − 1 is a smooth function of stress that vanishes at s_c, so it equals a t to first order, with a > 0. Writing ξ₀ = L₀ a^(−ν), one finds

g(L) = g_c [1 + t (L/ξ₀)^(1/ν)]^(ν(d−2)), ξ = ξ₀ |t|^(−ν).

For t < 0 this conductance reaches zero at L = ξ, where the flow of the model ends. For t > 0 and L → ∞ it approaches g_c (L/ξ)^(d−2). Since G = σL^(d−2),

σ = g_c e²/(ħ ξ^(d−2)) ∝ t^μ, μ = ν(d − 2).

This is the Wegner law. In three dimensions μ = ν and

σ = σ₀ t^ν, σ₀ = g_c e²/(ħ ξ₀).

The exponent does not rest on the chosen interpolation. For any smooth β with the same slope at g_c, the linearised flow carries ln(g/g_c) to a fixed small positive value at a length L* ∝ t^(−ν). Beyond L* every metallic trajectory is the same function of L/L*. If g/L^(d−2) has a finite, nonzero limit, then σ ∝ L*^(−(d−2)), with the same μ.

2. The insulating susceptibility

Let N be the density of donor states at the Fermi energy, per energy and volume and with both spins counted. In a static total potential φ of wavevector q, the donor electrons are assumed to give the charge density

ρ = −e² N φ q²ξ²/(1 + q²ξ²).

For qξ ≫ 1 this is the response of a metal with density of states N. For qξ ≪ 1 it vanishes as q², because localised electrons are displaced only within the length ξ. In SI units the polarisation is P = ε₀χE, with E = −∇φ, so that

ρ = −∇·P = ε₀χ∇²φ = −ε₀χq²φ.

Comparison at small q gives

χ = e² N ξ²/ε₀ = χ₀ |t|^(−2ν), χ₀ = e² N ξ₀²/ε₀.

At fixed N the susceptibility thus diverges as ξ². The relative permittivity is ε = ε_h + χ, where ε_h belongs to the host.

3. Temperature and the bound on ν

A temperature T is assumed to stop the flow at a length L_T ∝ T^(−1/z). In three dimensions the conductivity is then σ(s, T) = e² g(L_T)/(ħL_T). At s_c, where g stays at g_c,

σ(s_c, T) = g_c e²/(ħL_T) ∝ T^(1/z).

A lower bound on ν follows if donors are placed independently. The relative fluctuation of their number in a volume ξ^d is (nξ^d)^(−1/2), which varies as |t|^(dν/2). It shifts the local distance from the transition by an amount of this order. A transition described by a single ξ requires that the shift divided by |t| stay bounded as t → 0. This gives dν/2 ≥ 1, or ν ≥ 2/d.

4. The data

The following readings are made for the exercise and rounded as data are. Conductivities in this list are extrapolated to zero temperature.

Insulating side:
s₃ = 140 MPa, ε₃ = 120
s₄ = 165 MPa, ε₄ = 1160

Metallic side:
s₁ = 190 MPa, σ₁ = 3.13 S/cm
s₂ = 220 MPa, σ₂ = 12.4 S/cm
s₅ = 205 MPa, σ₅ = 7.7 S/cm

Each conductivity has an independent relative standard error of 2 percent, and each permittivity one of 3 percent. Stresses are taken as free of error. For the host, ε_h = 11.7 (compiled value at 300 K, Ioffe Institute) is used as a fixed constant of the model. The density of states is an assumed constant, N = 5 × 10¹⁹ eV⁻¹ cm⁻³. The power laws are assumed to hold throughout the listed stresses. The fifth conductivity is kept aside as a check.

5. Critical stress and exponent

Subtracting the host gives χ₃ = 108.3 and χ₄ = 1148.3. The amplitudes cancel from the two logarithms

R = ln(σ₂/σ₁) = νA, A = ln[(s₂ − s_c)/(s₁ − s_c)],

Q = ½ ln(χ₄/χ₃) = νB, B = ln[(s_c − s₃)/(s_c − s₄)].

The readings give R = 1.377 and Q = 1.181. Dividing the equations removes ν:

A(s_c)/B(s_c) = R/Q.

As s_c moves from s₄ to s₁, A increases without limit while B decreases from infinity to a finite value. Their ratio therefore rises from zero to infinity, and there is one root. It and the exponent are

s_c = 178.0 MPa, ν = R/A = 1.100.

The equation joins the two sides of the transition through the predicted exponents ν and 2ν. Four readings fix four unknowns, so the fifth must test the relation. From the amplitude found below, the law predicts 7.63 S/cm at s₅. This differs from the reading by less than the reading's standard error.

6. Errors of the critical stress and exponent

Let a prime denote the derivative with respect to s_c:

A′ = 1/(s₁ − s_c) − 1/(s₂ − s_c) > 0,

B′ = 1/(s_c − s₃) − 1/(s_c − s₄) < 0.

To first order, errors in the data obey

δR = A δν + νA′ δs_c,
δQ = B δν + νB′ δs_c.

With D = AB′ − BA′ < 0, the solution is

δν = a_R δR + a_Q δQ, a_R = B′/D, a_Q = −A′/D,

δs_c = b_R δR + b_Q δQ, b_R = −B/(νD), b_Q = A/(νD).

Both a coefficients are positive, whereas b_R > 0 and b_Q < 0. Overestimating either logarithm raises ν, but the two overestimates move s_c in opposite directions. Numerically, a_R = 0.398, a_Q = 0.467, b_R = 7.67 MPa and b_Q = −8.95 MPa.

Let r be the relative error of a conductivity and r_ε that of a permittivity. Since ε_h is fixed, the relative error of χ_i is u_i = r_ε ε_i/χ_i. The standard errors of R and Q are therefore

Δ_R = √2 r, Δ_Q = ½√(u₃² + u₄²).

R and Q contain different readings and are independent. Adding their contributions in quadrature gives

Δν = √[(a_R Δ_R)² + (a_Q Δ_Q)²] = 0.015,

Δs_c = √[(b_R Δ_R)² + (b_Q Δ_Q)²] = 0.30 MPa.

The inferred ν lies above the bound 2/3 by more than two standard errors.

7. Length and critical conductance

The amplitudes follow from one reading on each side:

σ₀ = σ₁/(s₁/s_c − 1)^ν = 60.7 S/cm,

χ₀ = χ₃(1 − s₃/s_c)^(2ν) = 3.62.

The assumed N turns χ₀ into a length, and that length turns σ₀ into a conductance:

ξ₀ = √[ε₀χ₀/(e²N)] = 2.00 nm,

g_c = ħξ₀σ₀/e² = 0.0499.

At s₄ the length ξ has grown to 35.6 nm.

The errors of s_c and ν are correlated with those of the readings in these formulas, so all must be traced back to the four independent data. Apart from constants, both results have the form

ln y = k ln σ₁ + ½ ln χ₃ + νK(s_c).

For ξ₀, k = 0 and K = ln(1 − s₃/s_c), with K′ = s₃/[s_c(s_c − s₃)].

For g_c, k = 1 and K = ln[(s_c − s₃)/(s₁ − s_c)], with K′ = 1/(s_c − s₃) + 1/(s₁ − s_c).

Inserting δν and δs_c gives

δ ln y = k δ ln σ₁ + ½ δ ln χ₃ + H_R δR + H_Q δQ,

H_j = K a_j + νK′ b_j, j = R or Q.

Now δR = δ ln σ₂ − δ ln σ₁ and δQ = ½(δ ln χ₄ − δ ln χ₃). Collecting the coefficient of each reading yields

(Δy/y)² = r²[(k − H_R)² + H_R²] + ¼[(1 − H_Q)²u₃² + H_Q²u₄²].

The results are Δξ₀ = 0.074 nm and Δg_c = 0.0020. These errors are conditional on the assumed N. Both ξ₀ and g_c scale as N^(−1/2), while s_c, ν and σ₀ do not depend on N.

8. The dynamical exponent

The stress is now set to the inferred s_c. Two further conductivities, also made for the exercise and with the same relative error r, are

T_a = 0.1 K, σ_a = 0.92 S/cm
T_b = 0.8 K, σ_b = 1.87 S/cm

The critical power law gives

z = ln(T_b/T_a)/ln(σ_b/σ_a) = 2.93.

The setting may miss the true critical stress by an amount of order Δs_c. Inserting g(L_T) into σ(s, T) and differentiating at s_c gives

∂ ln σ/∂s = (ν/s_c)(L_T/ξ₀)^(1/ν) = (ν/s_c)(σ₀/σ)^(1/ν),

because L_T/ξ₀ = σ₀/σ at criticality. The lower temperature, with its smaller σ, is the more sensitive to the offset. The offset therefore contributes to ln(σ_b/σ_a) an error of magnitude

Δ_s = ν[(σ₀/σ_a)^(1/ν) − (σ₀/σ_b)^(1/ν)]Δs_c/s_c = 0.039.

The two readings contribute √2 r = 0.028, which is smaller. Since they are independent of the data that fixed s_c,

Δz = z √(2r² + Δ_s²)/ln(σ_b/σ_a) = 0.20.

If L_T is the edge at which the level spacing 1/(NL³) equals k_B T, then L_T = (Nk_B T)^(−1/3) and z = 3. The inferred z agrees with this value within one standard error.

9. Inferred parameters

s_c = 178.0 ± 0.30 MPa
ν = μ = 1.100 ± 0.015
ξ₀ = 2.00 ± 0.074 nm
g_c = 0.0499 ± 0.0020
z = 2.93 ± 0.20